Virial pressure equation with pair and three-body forces

Statement

Consider N identical classical atoms in a volume V at temperature T, with ρ = N/V and β = 1/(k_B T). Their potential energy is

U = Σ_{i<j} u(r_ij) + Σ_{i<j<k} u₃(r_ij, r_ik, r_jk).

Each pair and each triplet is counted once, and u₃ is symmetric under exchange of the atoms. In the homogeneous bulk fluid the pressure P obeys

βP/ρ = 1 − (2πβρ/3) ∫₀^∞ r³ u′(r) g(r) dr − (βρ²/18) ∫∫ g₃ w₃ dr₁₂ dr₁₃,

w₃ = r₁₂ ∂u₃/∂r₁₂ + r₁₃ ∂u₃/∂r₁₃ + r₂₃ ∂u₃/∂r₂₃.

The double integral runs over the two vectors r₁₂ and r₁₃, so it is six-dimensional. Both g and g₃ belong to the fluid with the full energy U.

Conventions and premises

The pair and triplet densities are ρ²g and ρ³g₃. Integrated over all positions they give N(N−1) and N(N−1)(N−2), the numbers of ordered pairs and triplets. The potentials do not depend on density or temperature, they are differentiable where atoms can be found, and the integrals converge. The bulk limit N → ∞ at fixed ρ is taken, so surface terms drop out.

Problem 1. From the volume derivative to the virial

Show that βP/ρ = 1 − (β/3)⟨W⟩/N, where W = Σ r_ij ∂U/∂r_ij, summed over pairs, and ⟨…⟩ is the canonical average.

Solution

The volume enters the configuration integral in two ways: through the space open to each atom, which gives the 1, and through the distances in U, which gives the virial W.

The momentum part of the free energy does not depend on V. With Q = ∫ exp(−βU) dr₁…dr_N, the pressure is therefore given by βP = ∂ln Q/∂V at fixed N and T.

Let the container keep its shape, and write r_i = V^(1/3) s_i. The scaled positions s_i fill a region of unit volume that does not change with V. Hence

Q = V^N ∫ exp[−βU(V^(1/3) s₁, …, V^(1/3) s_N)] ds₁…ds_N.

Differentiating the logarithm gives

βP = N/V − β⟨∂U/∂V⟩, with the s_i held fixed.

Every distance is r_ij = V^(1/3) s_ij, so ∂r_ij/∂V = (1/3) r_ij/V. The chain rule gives ∂U/∂V = (1/3) W/V. Division by ρ = N/V yields the stated form.

Problem 2. The pair term

Evaluate the contribution of u to ⟨W⟩ and to the pressure.

Solution

The contribution is ⟨W₂⟩ = 2πNρ ∫₀^∞ r³ u′(r) g(r) dr, and the pair term in βP/ρ is −(2πβρ/3) ∫₀^∞ r³ u′(r) g(r) dr.

For the pair energy, W₂ = Σ_{i<j} r_ij u′(r_ij). The density ρ²g counts ordered pairs, so each unordered pair appears twice:

⟨W₂⟩ = (1/2) ∫∫ ρ² g(r₁₂) r₁₂ u′(r₁₂) dr₁ dr₂.

The integrand depends on the separation alone. One integration gives V, and the angles of the other give 4π:

⟨W₂⟩ = (1/2) V ρ² ∫₀^∞ 4πr² g(r) r u′(r) dr = 2πNρ ∫₀^∞ r³ u′(r) g(r) dr.

Multiplication by −(1/3)β/N gives the pair term. Where u′ > 0 the pair attracts and lowers the pressure; where u′ < 0 it repels and raises it.

Problem 3. The three-body term

Evaluate the contribution of u₃, and find its form when u₃ is a sum of three vertex terms, u₃ = h₁ + h₂ + h₃, where h_i has atom i at the apex.

Solution

The three-body term in βP/ρ is −(βρ²/18) ∫∫ g₃ w₃ dr₁₂ dr₁₃. With vertex terms it equals −(βρ²/6) ∫∫ g₃ w[h₁] dr₁₂ dr₁₃, where w[h₁] is the sum of r_ij ∂h₁/∂r_ij over the three sides.

An unordered triplet appears six times among the ordered ones. Therefore

⟨W₃⟩ = (1/6) ∫∫∫ ρ³ g₃ w₃ dr₁ dr₂ dr₃ = (Nρ²/6) ∫∫ g₃ w₃ dr₁₂ dr₁₃.

The factor −(1/3)β/N from Problem 1 turns 1/6 into 1/18.

For the second form, relabel the atoms in the integral over r₁, r₂ and r₃. Since g₃ is symmetric, h₁, h₂ and h₃ contribute equally. The integral with w₃ is three times the one with w[h₁], which turns the prefactor 1/18 into 1/6.

Problem 4. A check of both prefactors in the dilute gas

Compare the virial route with the activity expansion for two gases: one with u alone, and one with u₃ alone. Let f = exp(−βu) − 1 and f₃ = exp(−βu₃) − 1 vanish at large separations fast enough for all boundary terms below to be zero.

Solution

Both routes give, to leading order in the interaction,

pair gas: βP = ρ − 2πρ² ∫₀^∞ r² f dr,

triplet gas: βP = ρ − (ρ³/3) I, with I = ∫∫ f₃ dr₁₂ dr₁₃.

Activity route. Let z be the activity, normalised so that z → ρ in the ideal gas. The grand partition function is Ξ = Σ z^N Q_N/N!, and βP = (ln Ξ)/V.

For the pair gas Q₁ = V and Q₂ = V² + VJ, where J = 4π∫₀^∞ r² f dr. Then βP = z + Jz²/2 + …, and ρ = z ∂(βP)/∂z = z + Jz² + …. Eliminating z gives βP = ρ − Jρ²/2.

For the triplet gas Q₁ = V, Q₂ = V² and Q₃ = V³ + VI. Then βP = z + Iz³/6 + … and ρ = z + Iz³/2 + …. Eliminating z gives βP = ρ − Iρ³/3.

Virial route, pairs. At low density g → exp(−βu), so −βu′g = f′. The pair term becomes (2πρ/3) ∫₀^∞ r³ f′ dr. Integration by parts turns it into −2πρ ∫₀^∞ r² f dr, in agreement with the activity route.

Virial route, triplets. At low density g₃ → exp(−βu₃). Join r₁₂ and r₁₃ into one vector X with six components. A common stretching of X stretches all three sides, so w₃ = X·∇u₃ and −βg₃w₃ = X·∇f₃. Because ∇·X = 6, integration by parts gives ∫ X·∇f₃ dX = −6I. The three-body term is (ρ²/18)(−6I) = −ρ²I/3, again in agreement.

Problem 5. The Stillinger–Weber form

Lengths are measured in σ and energies in ε, with x = r/σ. The pair energy is u = εφ(x), where

φ(x) = A(B/x⁴ − 1) exp[1/(x − a)] for x < a, and zero beyond.

The vertex term of an atom with neighbours at distances x and y, which subtend the angle θ, is

h₁ = ελ E(x) E(y) (cos θ + 1/3)², with E(x) = exp[γ/(x − a)] for x < a and zero beyond.

The constants λ and γ are positive. Find w[h₁], the sign of the three-body pressure P₃, and a reduced integral for P₃.

Solution

The vertex virial is

w[h₁] = −γ [x/(a − x)² + y/(a − y)²] h₁ ≤ 0.

Hence P₃ ≥ 0 for every triplet distribution g₃. With n = ρσ³,

P₃σ³/ε = (8π²/3) n³ λγ ∫₀^a dx ∫₀^a dy x³ y² E(x) E(y) K(x,y)/(a − x)²,

K(x,y) = ∫₋₁¹ (c + 1/3)² g₃(x,y,c) dc, with c = cos θ.

A common stretching of a triangle leaves its angles unchanged, so the operator in w acts on the radial factors alone. For one of them, x d/dx [γ/(x − a)] = −γx/(x − a)². Adding the two neighbours gives w[h₁]. The exponentials vanish with all their derivatives as x → a from below, so the cutoff adds no further force.

Since g₃ ≥ 0 and h₁ ≥ 0, the integral of g₃w[h₁] cannot be positive. The minus sign in the pressure equation then makes P₃ ≥ 0.

For the reduced integral, start from P₃ = −(ρ³/6) ∫∫ g₃ w[h₁] dr₁₂ dr₁₃. The orientation of the triangle contributes 4π · 2π = 8π², and the remaining volume element is r₁₂² r₁₃² dr₁₂ dr₁₃ dc. The terms with x/(a − x)² and y/(a − y)² contribute equally by exchange of the two neighbours. Keeping one of them and doubling gives the prefactor 2 · 8π²/6 = 8π²/3.

Problem 6. A model of liquid silicon

Apply the equation at T = 1700 K to a model liquid with the Stillinger–Weber form. The parameters are assumed, rounded values: ε = 2.17 eV, σ = 2.1 Å, A = 7.05, B = 0.602, a = 1.8, λ = 21 and γ = 1.2. The number density is assumed to be 0.05 Å⁻³.

The structure is an assumed trial structure: g = 0 for x < d and g = 1 for x ≥ d, with d = 1. The triplet function is the superposition product g₃ = g(r₁₂) g(r₁₃) g(r₂₃). These functions are inputs and are not derived from U. Find the three parts of the pressure, and the density at which the total vanishes when the trial structure is kept fixed in units of σ.

Solution

The pressures are

ideal part: 1.17 GPa
pair part: −43.1 GPa
three-body part: 37.1 GPa
total: −4.82 GPa

The total is negative, so this model liquid is under tension at the assumed density. Its pressure vanishes at the higher density 0.0567 Å⁻³, where it rises with density.

Angular integral. The third side of the triangle has the squared length x² + y² − 2xyc. It must be at least d², which requires c ≤ c_d with

c_d = (x² + y² − d²)/(2xy).

For x and y between d and a, the assumed values of d and a ensure that c_d lies between −1 and 1. Integrating (c + 1/3)² from −1 to c_d gives

K(x,y) = (1/3)[(c_d + 1/3)³ + 8/27].

Density dependence. Because the trial functions do not change with n, the integrals are constants. With τ = k_B T/ε,

Pσ³/ε = τn − C₂n² + C₃n³,

C₂ = (2π/3) ∫_d^a x³ φ′(x) dx,

C₃ = (8π²/3) λγ ∫_d^a dx ∫_d^a dy x³ y² E(x) E(y) K(x,y)/(a − x)².

The derivative in C₂ is

φ′(x) = A exp[1/(x − a)] [−4B/x⁵ − (B/x⁴ − 1)/(x − a)²].

Numerical integration gives C₂ = 5.36 and C₃ = 9.97. The other inputs are τ = 0.0675 and n = 0.463, and the pressure unit is ε/σ³ = 37.5 GPa. Inserting them gives the four pressures above.

The three-body part offsets a fraction 0.861 of the magnitude of the pair part. Without it, the same trial structure would give −42.0 GPa.

Zero of the pressure. Apart from n = 0, the zeros satisfy C₃n² − C₂n + τ = 0. The larger one is

n₊ = [C₂ + √(C₂² − 4C₃τ)]/(2C₃) = 0.525.

Both roots are real and positive for these inputs. With n₋ the smaller root, Pσ³/ε = C₃n(n − n₋)(n − n₊), so the slope at n₊ is C₃n₊(n₊ − n₋) > 0. The assumed density lies between the two roots, which is why the total there is negative.

If C₃ is set to zero, the pressure is n(τ − C₂n). It is negative for every n above τ/C₂ and has no second zero at higher density. In this trial structure the zero at n₊ therefore exists because of the three-body term.